# Choosing the Absorber Strength for Leaky TE Modes in Silicon: a numerical check

```python
"""Leaky TE mode of oxide / silicon core / buried oxide / silicon substrate.

Result under test: a finite-difference solver on a complex-stretched coordinate
gives the same complex effective index N as the analytic outgoing-wave root.
Field: E(x) exp(i beta z - i omega t), beta = k0 N, x points into the substrate.
k0 = omega/c in atomic units; kappa, gamma = transverse constants in Si and oxide.
The stretched coordinate X has dX/dx = 1 + i sigma t^2 inside the absorbers.
Layer thicknesses enter in nm and are converted to bohr for the algebra.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq

mp.mp.dps = 40
BOHR = sc.value('Bohr radius') * 1e9            # nm
HARTREE = sc.value('Hartree energy in eV')      # eV
PHOTON = 0.8                                    # eV
N_SI, N_OX = 3.48, 1.44                         # rough typical indices
CORE, OXIDE = 220.0, 200.0                      # nm
TOP, ABS_TOP = 1600.0, 1200.0                   # nm: upper domain, its absorber
SUB, ABS_SUB = 1800.0, 1600.0                   # nm: substrate domain, absorber
SIGMA = 4.0
k0 = sc.fine_structure * PHOTON / HARTREE       # 1/bohr


def bound_slab(width, n_core=N_SI, ratio=1.0):
    """Fundamental symmetric-slab mode; returns kappa/k0 and gamma/k0."""
    size = k0 * width / BOHR
    v = np.sqrt(n_core**2 - N_OX**2)

    def mismatch(p):
        return p * np.tan(p * size / 2) - ratio * np.sqrt(v * v - p * p)
    p = brentq(mismatch, 1e-6, min(v, np.pi / size) * (1 - 1e-12))
    return p, np.sqrt(v * v - p * p)


def outgoing_root(core, oxide, n_si=N_SI):
    """Complex N whose substrate field is a purely outgoing wave."""
    d, b = mp.mpf(k0 * core / BOHR), mp.mpf(k0 * oxide / BOHR)

    def mismatch(n):
        p = mp.sqrt(n_si**2 - n * n)
        g = mp.sqrt(n * n - N_OX**2)
        e = mp.cos(p * d) + g / p * mp.sin(p * d)
        de = -p * mp.sin(p * d) + g * mp.cos(p * d)
        e2 = mp.cosh(g * b) * e + mp.sinh(g * b) / g * de
        de2 = g * mp.sinh(g * b) * e + mp.cosh(g * b) * de
        return (de2 - mp.mpc(0, 1) * p * e2) * mp.exp(-g * b)
    start = mp.mpf(np.sqrt(N_OX**2 + bound_slab(core, n_si)[1]**2))
    return complex(mp.findroot(mismatch, (start, start + mp.mpc(0, 1e-3))))


def loss_db_cm(im_n):
    return 2 * k0 * im_n / (BOHR * 1e-7) * 10 / np.log(10)


def thick_oxide_im_n(core, oxide):
    """Im N from the weak-tunnelling loss formula."""
    p, g = bound_slab(core)
    d, b = k0 * core / BOHR, k0 * oxide / BOHR
    n = np.sqrt(N_OX**2 + g * g)
    alpha = 8 * g**3 * p**3 * np.exp(-2 * g * b)
    return alpha / (n * (p * p + g * g)**2 * (g * d + 2)) / 2


def stretch(x, oxide, sigma, sub=SUB):
    """Complex coordinate X (nm) and its derivative dX/dx."""
    begin = CORE + oxide + sub - ABS_SUB
    ts = np.clip((x - begin) / ABS_SUB, 0, None)
    tt = np.clip((-(TOP - ABS_TOP) - x) / ABS_TOP, 0, None)
    big_x = x + 1j * sigma / 3 * (ABS_SUB * ts**3 - ABS_TOP * tt**3)
    return big_x, 1 + 1j * sigma * (ts**2 + tt**2)


def assemble(h, oxide, sigma, sub=SUB):
    """Tridiagonal A and diagonal mass B of A E = beta^2 B E."""
    cells = int(round((TOP + CORE + oxide + sub) / h))
    x = -TOP + h * np.arange(cells + 1)
    step = np.diff(stretch(x, oxide, sigma, sub)[0]) / BOHR
    mid = (x[1:] + x[:-1]) / 2
    silicon = ((mid > 0) & (mid < CORE)) | (mid > CORE + oxide)
    eps = np.where(silicon, N_SI**2, N_OX**2)
    mass = (step[1:] + step[:-1]) / 2
    source = step * eps
    diag = -(1 / step[1:] + 1 / step[:-1])
    diag = diag + k0**2 * (source[1:] + source[:-1]) / 2
    return x[1:-1], diag, 1 / step[1:-1], mass


def fd_beta2(h, oxide, sigma):
    """Leaky eigenvalue by inverse iteration from the isolated-core mode."""
    x, diag, off, mass = assemble(h, oxide, sigma)
    shift = k0**2 * (N_OX**2 + bound_slab(CORE)[1]**2)
    v = np.exp(-np.abs(x - CORE / 2) / 100).astype(complex)
    for turn in range(9):
        band = np.zeros((3, len(x)), complex)
        band[0, 1:] = off
        band[1] = diag - shift * mass
        band[2, :-1] = off
        v = solve_banded((1, 1), band, mass * v)
        v = v / v[np.argmax(np.abs(v))]
        value = np.sum(diag * v * v) + 2 * np.sum(off * v[1:] * v[:-1])
        value = value / np.sum(mass * v * v)
        if turn >= 5:
            shift = value
    return value


def extrapolated(oxide, sigma):
    return (4 * fd_beta2(1.25, oxide, sigma) - fd_beta2(2.5, oxide, sigma)) / 3


def index(beta2):
    return np.sqrt(beta2) / k0


def mode_integrals(n, oxide, sigma):
    """Unconjugated norm, h^2 error coefficient and substrate-interface field."""
    kap, gam = k0 * np.sqrt(N_SI**2 - n * n), k0 * np.sqrt(n * n - N_OX**2)
    d, b, xs = CORE / BOHR, oxide / BOHR, CORE + oxide
    ed = np.cos(kap * d) + gam / kap * np.sin(kap * d)
    ded = -kap * np.sin(kap * d) + gam * np.cos(kap * d)
    es = ed * np.cosh(gam * b) + ded / gam * np.sinh(gam * b)
    edges = [-TOP, ABS_TOP - TOP, 0, CORE, xs, xs + SUB - ABS_SUB, xs + SUB]
    node, weight = np.polynomial.legendre.leggauss(120)
    norm = error = 0
    for part in range(6):
        lo, hi = edges[part], edges[part + 1]
        big_x, slope = stretch((lo + hi) / 2 + (hi - lo) / 2 * node, oxide, sigma)
        z = big_x / BOHR
        dz = weight * (hi - lo) / 2 / BOHR * slope
        if part < 2:
            e, de, q = np.exp(gam * z), gam * np.exp(gam * z), gam**2
        elif part == 2:
            e = np.cos(kap * z) + gam / kap * np.sin(kap * z)
            de = -kap * np.sin(kap * z) + gam * np.cos(kap * z)
            q = -kap**2
        elif part == 3:
            y = gam * (z - d)
            e = ed * np.cosh(y) + ded / gam * np.sinh(y)
            de = gam * ed * np.sinh(y) + ded * np.cosh(y)
            q = gam**2
        else:
            e = es * np.exp(1j * kap * (z - d - b))
            de, q = 1j * kap * e, -kap**2
        norm += np.sum(e * e * dz)
        error -= np.sum(slope**2 * (q * de**2 / 6 + q**2 * e**2 / 12) * dz)
    return norm, error / norm, es


# Outgoing root and its branch
root = outgoing_root(CORE, OXIDE)
kappa = k0 * np.sqrt(N_SI**2 - root**2)
gamma = k0 * np.sqrt(root**2 - N_OX**2)
assert root.imag > 0 and kappa.real > 0 and kappa.imag < 0 and gamma.real > 0
v_phase = k0 * CORE / BOHR * np.sqrt(N_SI**2 - N_OX**2)
assert v_phase < np.pi                          # one TE mode in the core

# Solver against root for three oxides
solver = {}
for oxide in (100.0, 200.0, 400.0):
    solver[oxide] = index(extrapolated(oxide, SIGMA))
    assert abs(solver[oxide] - outgoing_root(CORE, oxide)) < 1e-7

# Convergence order and its predicted coefficient
grids = (10.0, 5.0, 2.5)
raw = [fd_beta2(h, OXIDE, SIGMA) for h in grids]
errors = [abs(index(value) - root) for value in raw]
order = np.log2(errors[1] / errors[2])
assert abs(order - 2) < 0.02
norm, coefficient, edge_field = mode_integrals(root, OXIDE, SIGMA)
measured = (raw[2] - (k0 * root)**2) / (grids[2] / BOHR)**2
coefficient_gap = abs(measured / coefficient - 1)
assert coefficient_gap < 5e-3

# Reflection left by a deliberately weak absorber
WEAK = 0.8
depth = (SUB + 1j * WEAK * ABS_SUB / 3) / BOHR
echo = np.exp(2j * kappa * depth)
wall_formula = 2j * kappa * echo * edge_field**2 / norm
wall_solver = extrapolated(OXIDE, WEAK) - (k0 * root)**2
wall_gap = abs(wall_solver / wall_formula - 1)
assert wall_gap < 0.01
strong_echo = abs(np.exp(2j * kappa * (SUB + 1j * SIGMA * ABS_SUB / 3) / BOHR))

# Only the leaky eigenvalue stays when the absorber strength changes
spectra = []
for sigma in (SIGMA, 3.0):
    _, diag, off, mass = assemble(10.0, OXIDE, sigma)
    full = np.diag(diag) + np.diag(off, 1) + np.diag(off, -1)
    spectra.append(np.linalg.eigvals(full / mass[:, None]) / k0**2)
assert np.min(np.abs(spectra[0] - raw[0] / k0**2)) < 1e-8
near = spectra[0][np.abs(spectra[0] - root**2) < 5]
moves = np.array([np.min(np.abs(spectra[1] - value)) for value in near])
still = int(np.sum(moves < 2e-4))
assert len(near) > 1 and still == 1
assert abs(near[np.argmin(moves)] - raw[0] / k0**2) < 1e-8

# Closed real box, no absorber: decay of the launched isolated-core mode
x, diag, off, mass = assemble(10.0, OXIDE, 0.0, sub=20000.0)
width = mass[0].real
levels, vectors = eigh_tridiagonal(diag.real / width, off.real / width)
p0, g0 = bound_slab(CORE)
outside = np.maximum(np.abs(x - CORE / 2) - CORE / 2, 0)
inside = np.clip(x - CORE / 2, -CORE / 2, CORE / 2)
launch = np.cos(k0 * p0 * inside / BOHR) * np.exp(-k0 * g0 * outside / BOHR)
launch = launch / np.linalg.norm(launch)
share = (vectors.T @ launch)**2
path = np.linspace(15e3, 40e3, 26) / BOHR
waves = np.exp(1j * np.outer(path, np.sqrt(levels + 0j)))
survival = np.abs(waves @ share)**2
box_alpha = -np.polyfit(path, np.log(survival), 1)[0]
box_loss = loss_db_cm(box_alpha / (2 * k0))
loss = loss_db_cm(root.imag)
assert abs(box_loss / loss - 1) < 0.02

# Thick-oxide law against high-precision roots
table = []
for oxide in (100.0, 200.0, 400.0, 1000.0, 2000.0):
    exact = loss_db_cm(outgoing_root(CORE, oxide).imag)
    table.append((oxide, exact, loss_db_cm(thick_oxide_im_n(CORE, oxide))))
assert abs(table[3][2] / table[3][1] - 1) < 1e-5
assert abs(table[4][2] / table[4][1] - 1) < 1e-5
needed = np.log(loss_db_cm(thick_oxide_im_n(CORE, 0.0))) / (2 * k0 * g0) * BOHR
assert abs(loss_db_cm(outgoing_root(CORE, needed).imag) - 1) < 1e-3

# Sizes of neglected effects
slab_n = np.sqrt(N_OX**2 + g0**2)
STRIP = 450.0
strip_g = bound_slab(STRIP, slab_n, (slab_n / N_OX)**2)[1]
strip_n = np.sqrt(N_OX**2 + strip_g**2)
HEAT, DN_DT = 50.0, 1.8e-4
hot = outgoing_root(CORE, OXIDE, N_SI + HEAT * DN_DT)
thick_core = outgoing_root(CORE + 5, OXIDE)
thick_box = outgoing_root(CORE, OXIDE + 10)
DOPING, MASS, MOBILITY = 1e15, 0.3, 450.0       # cm^-3, electron masses, cm2/Vs
omega = PHOTON * sc.e / sc.hbar
tau = MASS * sc.m_e * MOBILITY * 1e-4 / sc.e
plasma2 = DOPING * 1e6 * sc.e**2 / (sc.epsilon_0 * MASS * sc.m_e)
doped = np.sqrt(N_SI**2 - plasma2 / (omega**2 + 1j * omega / tau))
WAFER = 725.0                                   # um
back = 2 * WAFER * k0 * root.real / kappa.real

print(f"photon energy {PHOTON:.2f} eV; vacuum wavelength {2*np.pi/k0*BOHR:.1f} nm")
print(f"k0 {k0:.6e} 1/bohr")
print(f"indices (rough): silicon {N_SI}, oxide {N_OX}")
print(f"core {CORE:.0f} nm, buried oxide {OXIDE:.0f} nm")
print(f"core phase k0 d sqrt(nSi^2-nox^2) {v_phase:.4f} rad (below pi: one TE mode)")
print(f"isolated-core index {slab_n:.8f}")
print(f"isolated core kappa/k0 {p0:.6f}, gamma/k0 {g0:.6f}")
print(f"outgoing root N = {root.real:.9f} + {root.imag:.9f} i")
fd = solver[OXIDE]
print(f"solver, extrapolated N = {fd.real:.9f} + {fd.imag:.9f} i")
print(f"|solver - root| {abs(fd-root):.1e}")
print(f"root kappa/k0 = {kappa.real/k0:.6f} {kappa.imag/k0:+.6f} i")
print(f"root gamma/k0 = {gamma.real/k0:.6f} {gamma.imag/k0:+.6f} i")
print(f"substrate amplitude grows by e in {-BOHR/kappa.imag/1e3:.2f} um")
print(f"power loss {loss:.2f} dB/cm")
print(f"power 1/e length {BOHR/(2*k0*root.imag)/1e3:.3f} um")
print(f"closed-box loss, no absorber {box_loss:.2f} dB/cm")
print(f"domain: top {TOP:.0f} nm (absorber {ABS_TOP:.0f} nm)")
print(f"domain: substrate {SUB:.0f} nm (absorber {ABS_SUB:.0f} nm), sigma {SIGMA}")
for h, value, err in zip(grids, raw, errors):
    n = index(value)
    print(f"h {h:.1f} nm: N = {n.real:.8f} + {n.imag:.8f} i, |error| {err:.3e}")
print(f"observed order {order:.4f}")
print(f"h^2 coefficient: formula vs solver, relative gap {coefficient_gap:.1e}")
print(f"wall echo |exp(2i kappa X)|: sigma {SIGMA}: {strong_echo:.1e}")
print(f"wall echo |exp(2i kappa X)|: sigma {WEAK}: {abs(echo):.2e}")
print(f"weak-absorber index shift, solver {abs(wall_solver/(2*k0**2*root)):.3e}")
print(f"weak-absorber shift: formula vs solver, relative gap {wall_gap:.1e}")
print(f"eigenvalues with |N^2 - root^2| < 5: {len(near)}; unmoved by sigma: {still}")
for oxide, exact, law in table:
    print(f"oxide {oxide:.0f} nm: loss root {exact:.4e}, thick-oxide law {law:.4e} dB/cm")
print(f"oxide needed for 1 dB/cm {needed:.1f} nm")
print(f"neglected: {STRIP:.0f} nm wide strip, effective-index estimate N {strip_n:.3f}")
print(f"neglected: heating {HEAT:.0f} K at rough dn/dT {DN_DT:.1e} 1/K:")
print(f"  Re N change {hot.real-root.real:+.5f}, loss {loss_db_cm(hot.imag):.1f} dB/cm")
print(f"core 5 nm thicker: loss {loss_db_cm(thick_core.imag):.1f} dB/cm")
print(f"oxide 10 nm thicker: loss {loss_db_cm(thick_box.imag):.1f} dB/cm")
print(f"carriers {DOPING:.0e} cm^-3, mass {MASS} m_e, mobility {MOBILITY:.0f} cm2/Vs:")
print(f"  Drude index change {doped.real-N_SI:.1e}, loss {loss_db_cm(doped.imag):.1e} dB/cm")
print(f"return from back of {WAFER:.0f} um substrate after {back/1e3:.2f} mm")
print("OK")
```

Printed output:

```
photon energy 0.80 eV; vacuum wavelength 1549.8 nm
k0 2.145382e-04 1/bohr
indices (rough): silicon 3.48, oxide 1.44
core 220 nm, buried oxide 200 nm
core phase k0 d sqrt(nSi^2-nox^2) 2.8257 rad (below pi: one TE mode)
isolated-core index 2.85144942
isolated core kappa/k0 1.994903, gamma/k0 2.461131
outgoing root N = 2.853114511 + 0.007269359 i
solver, extrapolated N = 2.853114510 + 0.007269359 i
|solver - root| 7.3e-10
root kappa/k0 = 1.992561 -0.010409 i
root gamma/k0 = 2.463063 +0.008421 i
substrate amplitude grows by e in 23.70 um
power loss 2559.85 dB/cm
power 1/e length 16.966 um
closed-box loss, no absorber 2568.97 dB/cm
domain: top 1600 nm (absorber 1200 nm)
domain: substrate 1800 nm (absorber 1600 nm), sigma 4.0
h 10.0 nm: N = 2.85250044 + 0.00728814 i, |error| 6.144e-04
h 5.0 nm: N = 2.85296087 + 0.00727406 i, |error| 1.537e-04
h 2.5 nm: N = 2.85307609 + 0.00727053 i, |error| 3.844e-05
observed order 1.9997
h^2 coefficient: formula vs solver, relative gap 7.5e-05
wall echo |exp(2i kappa X)|: sigma 4.0: 1.3e-15
wall echo |exp(2i kappa X)|: sigma 0.8: 1.18e-03
weak-absorber index shift, solver 1.733e-05
weak-absorber shift: formula vs solver, relative gap 1.5e-03
eigenvalues with |N^2 - root^2| < 5: 6; unmoved by sigma: 1
oxide 100 nm: loss root 1.9318e+04, thick-oxide law 1.8805e+04 dB/cm
oxide 200 nm: loss root 2.5598e+03, thick-oxide law 2.5563e+03 dB/cm
oxide 400 nm: loss root 4.7233e+01, thick-oxide law 4.7236e+01 dB/cm
oxide 1000 nm: loss root 2.9804e-04, thick-oxide law 2.9804e-04 dB/cm
oxide 2000 nm: loss root 6.4209e-13, thick-oxide law 6.4209e-13 dB/cm
oxide needed for 1 dB/cm 593.2 nm
neglected: 450 nm wide strip, effective-index estimate N 2.420
neglected: heating 50 K at rough dn/dT 1.8e-04 1/K:
  Re N change +0.00890, loss 2515.2 dB/cm
core 5 nm thicker: loss 2398.1 dB/cm
oxide 10 nm thicker: loss 2095.8 dB/cm
carriers 1e+15 cm^-3, mass 0.3 m_e, mobility 450 cm2/Vs:
  Drude index change -1.0e-06, loss 3.9e-03 dB/cm
return from back of 725 um substrate after 2.08 mm
OK
```
